**Three p-band pairs of rocksalt GeTe and their common minimum at L**

The program tests the bands E_i± = ±√[Δ² + 4V² cos²(k_i a/2)], where i is x, y or z, a is the cubic lattice constant, V is the nearest-neighbour p σ hopping, and ±Δ are the Ge and Te p energies. It diagonalizes a periodic crystal of 256 atoms in real space, asserts that its hopping network splits into 128 separate chains, and compares all levels with the formula. On a grid of 512 wavevectors it asserts that each pair has its least gap, 2Δ, on planes, and that all three minima coincide at the four L points alone. For a = 0.60 nm, V = 1.8 eV and Δ = 1.0 eV, the output shows a least gap of 2.000 eV and a chain mass of 0.0653 electron masses. Further assertions cover π hopping, s–p mixing, spin–orbit coupling, second-neighbour hopping and alternating bonds. With the chosen s–p mixing, the valence maximum on the grid lies at L alone and the gap falls to 0.228 eV. All parameters are round model inputs, so these gaps are not predictions for real GeTe.

## Numerical check

```python
# Result under test: rocksalt GeTe with p orbitals, nearest-neighbour sigma
# hopping V and site energies +D (Ge), -D (Te) has three independent band pairs
#     E_i = +/- sqrt(D^2 + 4 V^2 cos^2(k_i a/2)),  i = x, y, z.
# Each pair has least gap 2D on planes k_i = pi/a (mod 2 pi/a); the three
# minima coincide only at the four L points.
# Symbols: a cubic lattice constant, kappa = k a/pi (dimensionless wavevector).
# Orbital order in Bloch matrices: Ge s,px,py,pz, then Te s,px,py,pz.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components

a = 0.60            # nm
V = 1.8             # eV
D = 1.0             # eV
V_pi = -0.4         # eV, neglected pi hopping
V_sp = 1.0          # eV, neglected s-p hopping
E_s_Ge, E_s_Te = -6.0, -11.0      # eV, s levels from mid-offset
xi_Ge, xi_Te = 0.1, 0.5           # eV, spin-orbit constants (xi L.S)
V_second = 0.1      # eV, second-neighbour sigma hopping on each sublattice
shift = 0.015       # nm, bond-length change in the distorted chain
rng = np.random.default_rng(4)
axes = np.eye(3)


def bloch(kappa, sigma=V, pi=0.0, sp=0.0, sigma_back=None):
    """Bloch matrix from an explicit sum over the six neighbours of Ge."""
    block = np.zeros((4, 4), complex)
    for axis in axes:
        for sign in (1, -1):
            d = sign * axis
            s = sigma if sign > 0 or sigma_back is None else sigma_back
            bond = np.zeros((4, 4))
            bond[0, 1:] = sp * d
            bond[1:, 0] = -sp * d
            bond[1:, 1:] = s * np.outer(d, d) + pi * (np.eye(3) - np.outer(d, d))
            block += bond * np.exp(0.5j * np.pi * np.dot(kappa, d))
    H = np.zeros((8, 8), complex)
    H[:4, :4] = np.diag([E_s_Ge, D, D, D])
    H[4:, 4:] = np.diag([E_s_Te, -D, -D, -D])
    H[:4, 4:] = block
    H[4:, :4] = block.conj().T
    return H


def pair(H, i):
    """Two-by-two matrix of the Ge and Te p orbitals of direction i."""
    idx = [1 + i, 5 + i]
    return H[np.ix_(idx, idx)]


def pair_gaps(H):
    return np.array([np.diff(np.linalg.eigvalsh(pair(H, i)))[0] for i in range(3)])


def energy(kappa_i):
    return np.sqrt(D**2 + 4 * V**2 * np.cos(np.pi * kappa_i / 2)**2)


# Real-space periodic crystal, diagonalized without Bloch's theorem
shape = (8, 8, 4)
n_sites = int(np.prod(shape))
crystal = np.zeros((3 * n_sites, 3 * n_sites))
for site in itertools.product(*map(range, shape)):
    s = int(np.ravel_multi_index(site, shape))
    crystal[3*s:3*s+3, 3*s:3*s+3] = (-1)**sum(site) * D * np.eye(3)
    for axis in range(3):
        for sign in (1, -1):
            other = list(site)
            other[axis] = (other[axis] + sign) % shape[axis]
            t = int(np.ravel_multi_index(tuple(other), shape))
            d = sign * axes[axis]
            crystal[3*s:3*s+3, 3*t:3*t+3] += V * np.outer(d, d)
n_chains, labels = connected_components(csr_matrix(crystal != 0), directed=False)
chains_by_orbital = [len(set(labels[i::3])) for i in range(3)]
assert chains_by_orbital == [n_sites // n for n in shape]
assert sum(chains_by_orbital) == n_chains    # no chain mixes orbital directions
levels = np.linalg.eigvalsh(crystal)
predicted = []
for n in shape:
    for m in range(n // 2):
        e = energy(4 * m / n)
        predicted += [e, -e] * (n_sites // n)
crystal_error = np.max(np.abs(levels - np.sort(predicted)))
assert crystal_error < 1e-9
half = len(levels) // 2
crystal_gap = levels[half] - levels[half - 1]
assert abs(crystal_gap - 2 * D) < 1e-9

# Full p-orbital Bloch matrix against the three pair formulas
p_index = [1, 2, 3, 5, 6, 7]
for kappa in rng.uniform(-2, 2, (40, 3)):
    H = bloch(kappa)[np.ix_(p_index, p_index)]
    e = energy(kappa)
    assert np.allclose(np.linalg.eigvalsh(H), np.sort(np.r_[e, -e]), atol=1e-10)

# One primitive reciprocal cell; find each minimum and their coincidences
N = 8
reciprocal = 2 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
grid = np.array(list(itertools.product(range(N), repeat=3))) @ reciprocal / N
gaps = np.array([pair_gaps(bloch(k)) for k in grid])
at_min = np.abs(gaps - 2 * D) < 1e-9
assert gaps.min() > 2 * D - 1e-9
odd = np.abs(np.mod(grid, 2) - 1) < 1e-9
assert np.array_equal(at_min, odd)
common = at_min.all(axis=1)
assert common.sum() == 4
for start in rng.uniform(0.2, 1.8, (8, 3)):
    found = minimize(lambda k: pair_gaps(bloch(k)).sum(), start, method="BFGS").x
    assert np.max(np.abs(np.mod(found, 2) - 1)) < 1e-3

# Orbital weights, chain mass and flat transverse directions
L = np.ones(3)


def te_weight(kappa):
    return abs(np.linalg.eigh(pair(bloch(kappa), 0))[1][1, 0])**2


weight_gamma, weight_L = te_weight(np.zeros(3)), te_weight(L)
assert abs(weight_gamma - 0.5 * (1 + D / energy(0.0))) < 1e-10
assert abs(weight_L - 1) < 1e-10


def upper_x(kappa):
    return np.linalg.eigvalsh(pair(bloch(kappa), 0))[1]


h = 1e-3
curvature = (upper_x(L + h*axes[0]) - 2*upper_x(L) + upper_x(L - h*axes[0])) \
    / (h * np.pi / a)**2
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18     # eV nm^2
mass_numeric = hbar2_over_m / curvature
mass_formula = hbar2_over_m * D / (V * a)**2
assert abs(mass_numeric / mass_formula - 1) < 1e-4
assert abs(upper_x(L + np.array([0, 0.37, -0.61])) - upper_x(L)) < 1e-10

# Pi hopping: warped planes, same common points
gaps_pi = np.array([pair_gaps(bloch(k, pi=V_pi)) for k in grid])
common_pi = (np.abs(gaps_pi - 2 * D) < 1e-9).all(axis=1)
assert np.array_equal(common_pi, common)
coupling = V_pi * np.ones((3, 3)) + (V - V_pi) * np.eye(3)
determinant = np.linalg.det(coupling)
assert abs(determinant - (V - V_pi)**2 * (V + 2 * V_pi)) < 1e-9
assert abs(determinant) > 0.1
warped = brentq(lambda x: bloch([x, 0, 0], pi=V_pi)[1, 5].real, 0, 1)
assert abs(warped - 2 / np.pi * np.arccos(-2 * V_pi / V)) < 1e-9
old_plane_gap = pair_gaps(bloch([1, 0, 0], pi=V_pi))[0]
assert abs(pair_gaps(bloch([warped, 0, 0], pi=V_pi))[0] - 2 * D) < 1e-9

# s-p mixing: valence maximum only at L, conduction minimum reached at L
top_formula = (E_s_Ge - D) / 2 + np.sqrt(((E_s_Ge + D) / 2)**2 + 12 * V_sp**2)
assert top_formula < D
for pi_value in (0.0, V_pi):
    bands = np.array([np.linalg.eigvalsh(bloch(k, pi=pi_value, sp=V_sp)) for k in grid])
    valence, conduction = bands[:, 4], bands[:, 5]
    assert abs(valence.max() - top_formula) < 1e-9
    assert np.array_equal(valence > valence.max() - 1e-8, common)
    assert conduction.min() > D - 1e-9
    assert np.allclose(conduction[common], D, atol=1e-9)
bands_L = np.linalg.eigvalsh(bloch(L, sp=V_sp))
gap_sp = bands_L[5] - bands_L[4]

# Spin-orbit coupling at L
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for i, j, k in itertools.permutations(range(3)):
    levi[i, j, k] = np.linalg.det(axes[[i, j, k]])
LS = sum(np.kron(-1j * levi[i], pauli[i] / 2) for i in range(3))
H_so = np.kron(bloch(L)[np.ix_(p_index, p_index)], np.eye(2))
H_so[:6, :6] += xi_Ge * LS
H_so[6:, 6:] += xi_Te * LS
levels_so = np.linalg.eigvalsh(H_so)
gap_so = levels_so[6] - levels_so[5]
assert abs(gap_so - (2 * D - xi_Te / 2 - xi_Ge)) < 1e-9

# Second-neighbour sigma hopping at L, from all twelve neighbours
second = np.zeros((3, 3), complex)
for R in itertools.product((-1, 0, 1), repeat=3):
    R = np.array(R)
    if R @ R == 2:
        second += V_second * np.outer(R, R) / 2 * np.exp(0.5j * np.pi * (L @ R))
H_second = bloch(L)[np.ix_(p_index, p_index)]
H_second[:3, :3] += second
H_second[3:, 3:] += second
levels_second = np.linalg.eigvalsh(H_second)
gap_second = levels_second[3] - levels_second[2]
assert abs(gap_second - (2 * D - 6 * V_second)) < 1e-9

# Alternating short and long bonds
V_short = V * (a / 2 / (a / 2 - shift))**2
V_long = V * (a / 2 / (a / 2 + shift))**2
gap_alternating = min(
    pair_gaps(bloch([x, 0, 0], sigma=V_short, sigma_back=V_long))[0]
    for x in np.linspace(0, 2, 201))
assert abs(gap_alternating - 2 * np.sqrt(D**2 + (V_short - V_long)**2)) < 1e-9

print(f"lattice constant a: {a:.2f} nm")
print(f"sigma hopping V: {V:.2f} eV")
print(f"half offset Delta: {D:.2f} eV")
print(f"real-space crystal: {n_sites} atoms, {n_chains} chains")
print(f"chains of x, y, z orbitals: {chains_by_orbital}")
print(f"largest level error, crystal vs formula: {crystal_error:.0e} eV")
print(f"gap of real-space crystal: {crystal_gap:.3f} eV")
for name, point in (("Gamma", (0, 0, 0)), ("X", (2, 0, 0)),
                    ("W", (2, 1, 0)), ("L", (1, 1, 1))):
    g = pair_gaps(bloch(point))
    print(f"x,y,z pair gaps at {name} {point} pi/a: "
          f"{g[0]:.3f}, {g[1]:.3f}, {g[2]:.3f} eV")
print(f"width of each valence band: {energy(0.0) - D:.3f} eV")
print(f"grid points in reciprocal cell: {len(grid)}")
print(f"points with x pair at minimum: {at_min[:, 0].sum()}")
print(f"points with at least one pair at minimum: {at_min.any(axis=1).sum()}")
print(f"points with all three at minimum: {common.sum()}")
print(f"Te weight of valence state at Gamma: {weight_gamma:.3f}")
print(f"Te weight of valence state at L: {weight_L:.3f}")
print(f"chain mass at L, finite difference: {mass_numeric:.4f} m_e")
print(f"chain mass at L, formula: {mass_formula:.4f} m_e")
print("Neglected effects, one at a time")
print(f"pi hopping input: {V_pi:.2f} eV")
print(f"determinant with pi hopping: {determinant:.2f} eV^3")
print(f"x minimum at ky=kz=0 moves to kx: {warped:.3f} pi/a")
print(f"x pair gap left at kx=pi/a, ky=kz=0: {old_plane_gap:.3f} eV")
print(f"common minima with pi hopping: {common_pi.sum()}")
print(f"s-p hopping input: {V_sp:.2f} eV")
print(f"Ge s and Te s levels: {E_s_Ge:.1f}, {E_s_Te:.1f} eV")
print(f"valence top at L with s-p mixing: {bands_L[4]:.3f} eV")
print(f"conduction bottom at L with s-p mixing: {bands_L[5]:.3f} eV")
print(f"gap at L with s-p mixing: {gap_sp:.3f} eV")
print(f"spin-orbit constants Ge, Te: {xi_Ge:.2f}, {xi_Te:.2f} eV")
print(f"gap at L with spin-orbit coupling: {gap_so:.3f} eV")
print(f"second-neighbour hopping input: {V_second:.2f} eV")
print(f"gap at L with second neighbours: {gap_second:.3f} eV")
print(f"bond lengths if alternating: {a/2-shift:.3f}, {a/2+shift:.3f} nm")
print(f"hopping on short, long bonds: {V_short:.3f}, {V_long:.3f} eV")
print(f"least gap with alternating bonds: {gap_alternating:.3f} eV")
print(f"thermal energy at 300 K: {const.k * 300 / const.e:.4f} eV")
print("every check passed")
```

Printed output:

```
lattice constant a: 0.60 nm
sigma hopping V: 1.80 eV
half offset Delta: 1.00 eV
real-space crystal: 256 atoms, 128 chains
chains of x, y, z orbitals: [32, 32, 64]
largest level error, crystal vs formula: 3e-14 eV
gap of real-space crystal: 2.000 eV
x,y,z pair gaps at Gamma (0, 0, 0) pi/a: 7.473, 7.473, 7.473 eV
x,y,z pair gaps at X (2, 0, 0) pi/a: 7.473, 7.473, 7.473 eV
x,y,z pair gaps at W (2, 1, 0) pi/a: 7.473, 2.000, 7.473 eV
x,y,z pair gaps at L (1, 1, 1) pi/a: 2.000, 2.000, 2.000 eV
width of each valence band: 2.736 eV
grid points in reciprocal cell: 512
points with x pair at minimum: 64
points with at least one pair at minimum: 148
points with all three at minimum: 4
Te weight of valence state at Gamma: 0.634
Te weight of valence state at L: 1.000
chain mass at L, finite difference: 0.0653 m_e
chain mass at L, formula: 0.0653 m_e
Neglected effects, one at a time
pi hopping input: -0.40 eV
determinant with pi hopping: 4.84 eV^3
x minimum at ky=kz=0 moves to kx: 0.707 pi/a
x pair gap left at kx=pi/a, ky=kz=0: 3.774 eV
common minima with pi hopping: 4
s-p hopping input: 1.00 eV
Ge s and Te s levels: -6.0, -11.0 eV
valence top at L with s-p mixing: 0.772 eV
conduction bottom at L with s-p mixing: 1.000 eV
gap at L with s-p mixing: 0.228 eV
spin-orbit constants Ge, Te: 0.10, 0.50 eV
gap at L with spin-orbit coupling: 1.650 eV
second-neighbour hopping input: 0.10 eV
gap at L with second neighbours: 1.400 eV
bond lengths if alternating: 0.285, 0.315 nm
hopping on short, long bonds: 1.994, 1.633 eV
least gap with alternating bonds: 2.127 eV
thermal energy at 300 K: 0.0259 eV
every check passed
```
